# Brooks' effective screening density in a partly ionized, compensated semiconductor

An ionized impurity in an n-type semiconductor scatters electrons through its Coulomb potential, cut off at some distance by the charge that gathers around it. Free electrons supply part of that charge. When the sample is cool enough for some donors to be neutral, there is a second supply: a donor near a positive charge is more likely to hold its electron than a donor far away. The donors do not move, but their charge is rearranged. How much does this add to the screening, and can it be expressed through the free-electron density $n$ and the doping alone?

## Setting and assumptions

Let $N_D$ and $N_A$ be the donor and acceptor densities, with $N_A<N_D$, and let $e>0$. Energies are measured from the unperturbed conduction-band edge and $\mu$ is the Fermi level. An electrostatic potential $\phi(\mathbf r)$ changes the energy of an electron by $-e\phi$. Define

$$y=\frac{e\phi}{kT},$$

so that positive $y$ attracts electrons. The assumptions are these.

- **A1.** The potential is static and the electrons are in equilibrium, so $\mu$ and $T$ are uniform. This includes the electrons on donors, which must be able to pass from one donor to another, through the band or by hopping.
- **A2.** The free electrons are nondegenerate, in a parabolic band with density-of-states mass $m$.
- **A3.** All donors are alike and hold at most one electron each. All acceptors stay filled, and holes are negligible.
- **A4.** The potential hardly varies across a donor orbit or a thermal wavelength, and donor charge may be averaged over position. This is a mean-field description.
- **A5.** The potential is weak, $|y|\ll1$.

**Theorem.** Let $n$ be the free-electron density at $\phi=0$, where the crystal is neutral. Under A1–A5 the induced charge density is, to first order,

$$\rho_{\rm ind}=-\frac{e^2n'}{kT}\,\phi,\qquad n'=n+(n+N_A)\left[1-\frac{n+N_A}{N_D}\right].$$

If $\varepsilon$ is the static permittivity without these carriers, a small point charge $q$ has the potential

$$\phi(r)=\frac{q}{4\pi\varepsilon r}e^{-r/L},\qquad L=\sqrt{\frac{\varepsilon kT}{e^2n'}}.$$

The proof needs the response of the band, the response of the donors, and neutrality.

## Lemma 1: free electrons

**Under A1, A2 and A4, $n(y)=n\,e^{y}$.**

*Proof.* Let $E$ be the energy above the local band edge. The total energy is then $E-e\phi$, and the Boltzmann occupation is $\exp[(\mu-E+e\phi)/kT]$. With the parabolic density of states, including spin,

$$n(y)=e^{\mu/kT+y}\int_0^\infty\frac{(2m)^{3/2}\sqrt E}{2\pi^2\hbar^3}\,e^{-E/kT}\,dE .$$

The substitution $E=xkT$ turns the integral over $\sqrt E\,e^{-E/kT}$ into $(kT)^{3/2}\int_0^\infty\sqrt x\,e^{-x}dx=(kT)^{3/2}\sqrt\pi/2$. Hence

$$n(y)=N_c\,e^{\mu/kT+y},\qquad N_c=2\left(\frac{mkT}{2\pi\hbar^2}\right)^{3/2}.$$

At $y=0$ this is $n=N_ce^{\mu/kT}$, and division gives the claim. ∎

To first order, $\delta n=n\,y$.

## Lemma 2: donor occupation

**Let $P$ be the probability that a donor is ionized. Under A1, A3 and A4, $dP/dy=-P(1-P)$, whatever the degeneracy and excited states of the donor.**

*Proof.* Give the empty donor statistical weight 1. A bound level of energy $E_i$ with $g_i$ states is shifted to $E_i-e\phi$, so its weight is $g_i\exp[(\mu-E_i)/kT+y]$. All occupied states contain one electron and therefore share the factor $e^y$. With $A=\sum_i g_i\exp[(\mu-E_i)/kT]$,

$$P(y)=\frac{1}{1+Ae^y},\qquad 1-P(y)=\frac{Ae^y}{1+Ae^y}.$$

Differentiation gives

$$\frac{dP}{dy}=-\frac{Ae^y}{(1+Ae^y)^2}=-P(1-P).\qquad ∎$$

The internal structure of the donor enters only through $A$, hence through the value of $P$. To first order the ionized density changes by

$$\delta N_D^+=-N_DP(1-P)\,y,$$

where $P$ now means its value at $y=0$. The factor $P(1-P)$ has a plain meaning. A donor can respond only if both charge states occur. If nearly all donors are empty, or nearly all are filled, there is little to rearrange.

## Lemma 3: neutrality

**At $\phi=0$, $N_DP=n+N_A$.**

*Proof.* The positive charge density is $eN_DP$ and the negative one is $e(n+N_A)$. They are equal in the neutral crystal. ∎

For a donor with a single level of depth $E_d$ and degeneracy $g$, neutrality also fixes $n$. Here $A=g\,e^{(\mu+E_d)/kT}=g(n/N_c)e^{E_d/kT}$, and Lemma 2 gives $(1-P)/P=A$. Inserting $P=(n+N_A)/N_D$,

$$\frac{N_D-N_A-n}{n+N_A}=\frac nK,\qquad K=\frac{N_c}{g}e^{-E_d/kT}.$$

Cross-multiplying gives $n^2+(N_A+K)n-K(N_D-N_A)=0$, whose positive root is

$$n=-\frac{N_A+K}{2}+\sqrt{\left(\frac{N_A+K}{2}\right)^2+K(N_D-N_A)} .$$

## Proof of the theorem

The acceptor charge does not change, so the induced charge density is

$$\rho_{\rm ind}=e(\delta N_D^+-\delta n)=-e\left[N_DP(1-P)+n\right]y .$$

The two contributions add. A positive potential brings in free electrons, and it also neutralizes some positive donors; both make the region more negative. By Lemma 3,

$$N_DP(1-P)=(n+N_A)\left[1-\frac{n+N_A}{N_D}\right],$$

so the square bracket in $\rho_{\rm ind}$ is $n'$. Replacing $y$ by $e\phi/kT$ gives the first claim.

For the second, Poisson's equation away from the point charge reads

$$\nabla^2\phi=-\frac{\rho_{\rm ind}}{\varepsilon}=\frac{e^2n'}{\varepsilon kT}\phi=\frac{\phi}{L^2}.$$

For a spherical potential put $\phi=u/r$. Then $\nabla^2\phi=u''/r$, so $u''=u/L^2$ and $u=ae^{-r/L}+be^{r/L}$. A potential that vanishes at infinity requires $b=0$. Close to the charge the induced charge enclosed tends to zero, so Gauss's law requires $\phi\to q/(4\pi\varepsilon r)$, which gives $a=q/(4\pi\varepsilon)$. ∎

The linear solution cannot hold at the very centre, where $\phi$ diverges. Making $q$ small shrinks the region where $|y|$ is not small. If $q$ is positive, the classical law $n\,e^y$ must still not be used down to $r=0$, because its integral diverges there however small $q$ is. Assumption A4 excludes this region: within a thermal wavelength of the charge, the wave nature of the electrons keeps their density finite. For a real impurity with $|q|=e$ the error has to be estimated, as is done below for an acceptor.

## Remark 1: limits

**Full ionization.** As $n\to N_D-N_A$, the bracket in $n'$ tends to zero and $n'\to n$. This is ordinary Debye screening by free carriers.

**Freeze-out with compensation.** For $N_A>0$ and $T\to0$, $K\to0$ and the quadratic gives $n\approx K(N_D-N_A)/N_A\to0$. Nevertheless

$$n'\to N_A\left(1-\frac{N_A}{N_D}\right).$$

Acceptors have taken electrons from some of the donors, so charged and neutral donors coexist even without free electrons. Screening then comes from the choice of which donors are charged.

**No compensation.** For $N_A=0$ the formula becomes $n'=n(2-n/N_D)$. When few donors are ionized, $n'\approx2n$: each free electron has left one positive donor, and the two kinds of charge respond equally.

**Frozen occupation.** If electrons cannot leave or reach the donors while the potential of an impurity is being established, A1 fails, $\delta N_D^+=0$, and $n'$ must be replaced by $n$. If the exchange stops only later, the donor charge that has already been rearranged stays in place and still screens. What matters is thus how the static arrangement came about, not the time an electron takes to fly past it.

The donor term is largest when half the donors are ionized, because $P(1-P)=\tfrac14-(P-\tfrac12)^2$. It therefore never exceeds $N_D/4$.

## Remark 2: how weak is weak?

Without linearizing, the density of added negative charge is

$$D(y)=n(e^y-1)+N_D[P(0)-P(y)].$$

From $P'=-P(1-P)$ follows $P''=-P'(1-2P)=P(1-P)(1-2P)$. The expansion to second order is thus

$$D(y)=n'y+\frac{y^2}{2}\left[n-N_DP(1-P)(1-2P)\right]+\dots$$

The response is generally stronger for one sign of the potential than for the other. When fewer than half the donors are ionized, the donor part of the second-order term opposes the electron part.

## Remark 3: several kinds of donor

Let species $i$ have density $N_i$ and ionized fraction $P_i$, with $\sum_iN_i=N_D$. Lemma 2 applies to each species, so the correct density is

$$n'_{\rm true}=n+\sum_iN_iP_i(1-P_i).$$

Write $\overline P=\sum_iN_iP_i/N_D$, which by neutrality equals $(n+N_A)/N_D$. Since $\sum_iN_iP_i^2=N_D\overline P^2+\sum_iN_i(P_i-\overline P)^2$,

$$n'_{\rm true}=n+N_D\overline P(1-\overline P)-\sum_iN_i(P_i-\overline P)^2 .$$

The first two terms are the expression for $n'$ in the theorem. At the same $n$ it is thus an upper bound, reached when all species are equally ionized.

## Example: a lightly doped gallium oxide layer

Take rough parameters for the neutral part of a β-Ga₂O₃ drift layer: $m=0.28$ electron masses, relative permittivity 10, $E_d=45$ meV, $g=2$, $N_D=2.0\times10^{16}$ cm⁻³ and $N_A=4.0\times10^{15}$ cm⁻³.

At 100 K, $kT=8.62$ meV and $N_c=7.155\times10^{17}$ cm⁻³, so $K=1.931\times10^{15}$ cm⁻³. In units of $10^{15}$ cm⁻³ the quadratic gives

$$n=-2.966+\sqrt{2.966^2+1.931\times16}=3.33 .$$

Then $N_D^+=3.33+4.00=7.33$ and $P=0.367$. The donor term is $7.33\times(1-0.367)=4.64$, and the unrounded terms add to $n'=7.98$. Donors supply more of the screening than free electrons do.

For the length it helps to define $\ell=e^2/(4\pi\varepsilon kT)$, the distance at which two unit charges interact with energy $kT$. Then $L=(4\pi\ell n')^{-1/2}$. Here $\ell=16.7$ nm and $n'=7.98\times10^{-6}$ nm⁻³, so $L=24.4$ nm. Free electrons alone would give 37.8 nm.

The same steps at other temperatures, with the doping fixed, give the following. Densities are in $10^{15}$ cm⁻³ and lengths in nm.

| $T$ (K) | $n$ | donor term | $n'$ | $L$ | $L$ from $n$ alone |
|---|---|---|---|---|---|
| 100 | 3.33 | 4.64 | 7.98 | 24.4 | 37.8 |
| 150 | 9.57 | 4.36 | 13.94 | 22.6 | 27.3 |
| 200 | 13.02 | 2.54 | 15.56 | 24.7 | 27.0 |
| 300 | 15.11 | 0.85 | 15.96 | 29.9 | 30.7 |
| 450 | 15.71 | 0.29 | 16.00 | 36.6 | 36.9 |

Within the table the length first falls and then rises because $L^2\propto T/n'$. From 100 to 150 K, $n'$ grows by a factor 1.75 and $T$ by 1.5. From 150 to 200 K, $n'$ grows by only 1.12 and $T$ by 1.33. At 20 K the free density is about $6\times10^5$ cm⁻³, yet $n'=3.2\times10^{15}$ cm⁻³, the freeze-out value $4.0\times(1-0.2)$ in the table's units.

## Remark 4: where the example strains the assumptions

**Discreteness.** A sphere of radius $L$ contains $(4\pi/3)L^3n'=L/(3\ell)$ effective screening charges, by the definition of $\ell$. This is 0.49 at 100 K and 1.79 at 300 K. A smooth cloud is therefore an average over many impurities, not a picture of the surroundings of one. In compensated freeze-out, $n'$ is constant, $L\propto\sqrt T$ and $\ell\propto1/T$, so the number falls as $T^{3/2}$. The low-temperature limit of $n'$ is a limit of the mean-field model, which itself fails there.

**Random potential.** Let the charged impurities, of density $N_I=N_D^++N_A$, be placed independently. Their mean charge is balanced by that of the free electrons, so $y$ averages to zero and only its fluctuation remains. For independent positions in a large volume the cross terms then cancel, and adding the squares of the screened potentials gives

$$\langle y^2\rangle=N_I\int_0^\infty4\pi r^2\left(\frac{\ell e^{-r/L}}{r}\right)^2dr=2\pi N_I\ell^2L .$$

The root-mean-square value of $y$ is then about 0.70 at 100 K and 0.37 at 300 K. This is a rough estimate, especially in the cold layer, because charged donors that rearrange are not placed independently. At 100 K, $D(y)$ divided by $n'y$ is 0.94 at $y=-0.5$ and 1.08 at $y=0.5$; at $y=\mp1$ it is 0.88 and 1.20. Linearization is thus usable but marginal in the cold layer.

**A unit charge.** Around a negative acceptor, the radial Poisson equation with the full $D(y)$ can be solved numerically as a boundary-value problem, with the charge fixed at the centre and zero potential at $14L$. At $r=L$ the potential exceeds the linear one in magnitude by about 4% at both 100 and 300 K. This does not cover a positive donor: close to a positive point charge $e^y$ grows without bound, and the classical description of the cloud fails there.

**Donor depth.** Expanding the screened potential near its charge gives $q/(4\pi\varepsilon r)-q/(4\pi\varepsilon L)$; the second term is due to the cloud. Building up the charge from zero to $e$ against this term changes its energy by $-e^2/(8\pi\varepsilon L)$. Ionization creates two such charges, so in this linear estimate the donor depth falls by $e^2/(4\pi\varepsilon L)$, or 5.9 meV at 100 K. With so few screening charges in the cloud, only the rough size of this number is meaningful. Repeating the calculation with the smaller depth held fixed raises $n$ to $4.84\times10^{15}$ and $n'$ to $9.77\times10^{15}$ cm⁻³, which shortens $L$ by about 10%. The correction should not be applied if the 45 meV already describes donors at this doping.

**Smaller effects.** The next term of the Fermi function gives $n=N_c(z-2^{-3/2}z^2)$ with $z=e^{\mu/kT}$, so degeneracy lowers $dn/dy$ relative to $n$ by about $2^{-3/2}n/N_c$, or 0.16% at 100 K. The thermal length $\hbar/\sqrt{mkT}$ is 5.6 nm there, and the square of its ratio to $L$ is 0.05. The static response of nondegenerate free electrons at wave number $1/L$ is lowered by about one twelfth of this, or 0.4%. The hydrogenic donor radius, the Bohr radius times $10/0.28$, is 1.9 nm, well below $L$.

## Remark 5: the real layer

Dopings near $10^{16}$ cm⁻³ and shallow donors a few tens of meV deep are in the usual range for β-Ga₂O₃ drift layers; the compensation varies between samples, and 20% is a choice. At room temperature and above, the donor term matters little in this example: it shortens $L$ by less than 3% at 300 K with the single level assumed, and by about 5% if each donor also has eight excited states at a quarter of the depth. Its effect grows on cooling: at 100 K it shortens $L$ by about 35%.

The assumption of a single level can fail too, since some layers also contain donors roughly 0.1 eV deep. Suppose half the donors lie at 110 meV, again with $g=2$, and total doping and compensation are unchanged. Solving neutrality numerically at 100 K gives $n=1.55\times10^{15}$ cm⁻³ and $n'_{\rm true}=4.03\times10^{15}$ cm⁻³, so $L$ grows from 24 to 34 nm. The theorem's expression with this new $n$ would give $5.56\times10^{15}$ cm⁻³, which is 38% above the correct value. The permittivity matters less. The theorem takes it as a single number, whereas in monoclinic β-Ga₂O₃ it depends on direction, from about 10 to about 12.5, so the screened potential is not exactly spherical. A value of 12 instead of 10 lengthens the original $L$ to 26.8 nm.

The theorem concerns the neutral part of a device. The field that produces a potential drop $kT/e$ across $L$ is 0.0035 MV/cm at 100 K and 0.0086 MV/cm at 300 K. In the depleted region of a blocking device, where fields can reach the MV/cm range, neither the weak potential nor the equilibrium density $n$ assumed here is available.
